Question: Where do the renormalised gap and the reduced conductance of a single-electron transistor come from?

I have a metallic island between two tunnel junctions, tuned near the point where charge states n = 0 and n = 1 have equal energy. I have seen the bare energy difference Δ replaced by Δ* = Δ/(1 + 2α₀L), with L = ln[E_c/max(|Δ*|, 2πkT)], and a peak conductance lowered by the same factor. How does this follow from summing real-time diagrams, and what does it give for two equal junctions of 15000 Ω at 0.025 K?

Answer:

The plan is to find the spectral function of the charge transition with one tunnelling line open at a time, express ⟨n⟩ and the conductance through it, and then evaluate both to leading logarithmic order.

1. PREMISES AND CONVENTIONS

ω is an energy, β = 1/kT, e > 0, and f(ω) = 1/(e^{βω} + 1).

(a) Two charge states are kept, with Δ = E₁ − E₀. Write σ₊ = |1⟩⟨0|, σ₋ = |0⟩⟨1|, σ_z = |1⟩⟨1| − |0⟩⟨0|.

(b) The Hamiltonian is H = Δσ₊σ₋ + H_B + σ₊B + B†σ₋. Here B = B_L + B_R, and B_r carries an electron from lead r to the island.

(c) Each junction has N channels with squared amplitudes proportional to 1/N, and N → ∞. An electron loop with 2m tunnelling vertices scales as N^(1−m), so loops with m ≥ 2 vanish and B has Gaussian statistics, fixed by its pair correlators.

(d) Both junctions have resistance R. Transitions with |ω| above E_c are cut off by the factor χ(ω) = E_c²/(E_c² + ω²), which stands in for the omitted charge states.

(e) α₀ is small while α₀L may be of order one. Terms of order α₀ without a logarithm are dropped in section 5.

For constant densities of states, the correlator for adding an electron through one junction, with energy ω supplied by the electrons, is

a ∫dε f(ε)[1 − f(ε − ω)] = aω/(e^{βω} − 1).

The golden-rule rate at T = 0 is 2πa|ω|/ħ for ω < 0. Ohm's law requires |ω|/(e²R), so a = h/(4π²e²R). Both junctions together have α₀ = 2a = h/(2π²e²R), and with the cutoff

α⁺(ω) = α₀ωχ(ω)/(e^{βω} − 1),
α⁻(ω) = α₀ωχ(ω)/(1 − e^{−βω}),
α(ω) = α⁺ + α⁻ = α₀ωχ(ω) coth(βω/2).

α⁺ is the spectrum of ⟨B†(0)B(t)⟩ and α⁻ that of ⟨B(t)B†(0)⟩.

A Gaussian B can be written as B = Σ_j g_j c_j, with [c_j, c_k†] = s_j δ_jk, s_j = ±1, and free evolution c_j ∝ exp(−iω_j t/ħ). At zero bias s_j is the sign of ω_j; c_j is then a boson annihilator for s_j = 1 and a creator for s_j = −1. With n_j = ⟨c_j†c_j⟩ in the uncoupled bath, g_j²n_j summed over modes has density α⁺, and g_j²(n_j + s_j) has density α⁻.

2. SUMMING THE DIAGRAMS

Define the retarded function

π(ω) = −(i/ħ) ∫₀^∞ dt exp[i(ω + i0)t/ħ] ⟨{σ₋(t), σ₊(0)}⟩.

The function π(ω) is written with its argument; π alone is the circle constant. Since {σ₋, σ₊} = 1 and [σ₋, H] = Δσ₋ − σ_z B,

(ω − Δ)π(ω) = 1 − Σ_j g_j F_j(ω),

where F_j is the same retarded function with σ₋(t) replaced by (σ_z c_j)(t). Its equal-time term vanishes because {σ_z, σ₊} = 0. The next commutator is

[σ_z c_j, H] = ω_j σ_z c_j − g_j s_j σ₋ + 2σ₊Bc_j − 2σ₋B†c_j,

where σ_zσ₋ = −σ₋ was used.

Now comes the resonant tunnelling approximation: a tunnelling line that has opened is closed before another opens. The bath pairs are therefore replaced by their averages, ⟨Bc_j⟩ = 0 and ⟨B†c_j⟩ = g_j n_j. This gives

(ω − ω_j)F_j = −g_j(s_j + 2n_j)π(ω).

Because g_j²(s_j + 2n_j) has density α⁻ + α⁺ = α,

π(ω) = 1/[ω − Δ − σ(ω)],  σ(ω) = ∫dω′ α(ω′)/(ω − ω′ + i0).

Expanded in σ, this is a geometric series. Each factor σ is one real-time tunnelling line, and α⁺ and α⁻ are its two directions. The series sums all chains of such single lines between the external vertices.

With Im σ = −πα, the spectral function A = −Im π(ω)/π is

A(ω) = α(ω)/{[ω − Δ − Re σ(ω)]² + [πα(ω)]²}.

In the upper half-plane Im(ω − Δ − σ) > 0 since α ≥ 0, so π(ω) has no pole there. It falls as 1/ω at large |ω|, hence ∫dω A(ω) = 1.

3. THE LOGARITHM

α is even, so folding the integral onto ω′ > 0 gives Re σ(ω) = −2α₀ωL(ω), with the principal value

L(ω) = P∫₀^∞ dω′ ω′ coth(βω′/2) χ(ω′)/(ω′² − ω²).

Split the fraction:

χ(ω′)/(ω′² − ω²) = χ(ω)[1/(ω′² − ω²) − 1/(ω′² + E_c²)].

Put y = ω/(2πkT), d = E_c/(2πkT), and expand with x = βω′:

x coth(x/2) = 2 + Σ_{m≥1} 4x²/(x² + 4π²m²).

The principal value of ∫₀^∞ dx/(x² − β²ω²) is zero. The constant 2 therefore contributes −1/(2d) inside the bracket, and term m contributes m/(m² + y²) − 1/(m + d). Summing with the series of the digamma function ψ,

L(ω) = χ(ω)[ψ(1 + d) − 1/(2d) − Re ψ(1 + iy)].

For d ≫ 1 the first two terms become ln d. For |y| ≪ 1, Re ψ(1 + iy) tends to −γ_E, with γ_E Euler's constant; for |y| ≫ 1 it tends to ln|y|. For |ω| ≪ E_c, up to constants of order one,

L(ω) = ln[E_c/max(|ω|, 2πkT)].

Such a constant changes 2α₀L by a term of order α₀, which premise (e) drops.

4. OCCUPATION AND CURRENT IN TERMS OF A

Let C^>(ω) and C^<(ω) be the spectra of ⟨σ₋(t)σ₊(0)⟩ and ⟨σ₊(0)σ₋(t)⟩. In equilibrium C^< = e^{−βω}C^>, and C^> + C^< = A. Hence C^< = fA, C^> = (1 − f)A, and

⟨n⟩ = ∫dω f(ω)A(ω).

For the current, apply lead potentials μ_L = eV/2 and μ_R = −eV/2 relative to the island, with Δ held fixed. In α_r^± of each junction, ω is replaced by ω − μ_r except in χ, and s_j is the sign of ω_j − μ_r. Electrons enter through junction r at the rate

Γ_r = (2/ħ) Im⟨σ₊B_r⟩.

The equation of motion of c_j integrates to

c_j(0) = c_j⁰ − (i/ħ)g_j s_j ∫_{−∞}^0 dt′ exp(iω_j t′/ħ) σ₋(t′),

where c_j⁰ is the freely evolved operator. In a thermal Gaussian bath ⟨Xc_j⁰⟩ = (n_j/s_j)⟨[c_j⁰, X]⟩ for any X. Take X = σ₊(0). It commutes with c_j(0), so [c_j⁰, σ₊(0)] follows from the integral above, and

⟨σ₊c_j⟩ = (i/ħ)g_j ∫_{−∞}^0 dt′ exp(iω_j t′/ħ) {n_j⟨σ₋(t′)σ₊(0)⟩ − (n_j + s_j)⟨σ₊(0)σ₋(t′)⟩}.

The real part of the time integral gives πħ δ(ω − ω_j). Therefore

Γ_r = (2π/ħ) ∫dω [α_r⁺(ω)C^>(ω) − α_r⁻(ω)C^<(ω)].

In the steady state Γ_L = −Γ_R, so the current is I = e(Γ_L − Γ_R)/2. Exchanging the equal junctions reverses V and leaves C^> and C^< unchanged. They are therefore even in V, and their equilibrium forms suffice to first order.

With g(ω) = ω/(e^{βω} − 1), the differences between left and right are

α_L⁺ − α_R⁺ = −aχ eV g′,
α_L⁻ − α_R⁻ = −aχ eV (g′ + 1).

Inserting these,

I = (πae²V/ħ) ∫dω χ(ω)[f − g′ tanh(βω/2)]A(ω).

Direct differentiation turns the square bracket into (βω/2)/sinh(βω). The prefactor is πae²/ħ = 1/(2R), which is the series conductance G_as of the two junctions. So

G = G_as ∫dω χ(ω) [(βω/2)/sinh(βω)] A(ω).

5. LEADING LOGARITHMS

Peak. The real part of the denominator of π(ω) vanishes where ω[1 + 2α₀L(ω)] = Δ, that is at

Δ* = Δ/(1 + 2α₀L),  L = ln[E_c/max(|Δ*|, 2πkT)].

The derivative of ω[1 + 2α₀L(ω)] there is 1 + 2α₀L plus a term of order α₀. Dividing the denominator by it gives a peak of half-width πα*Δ* coth(βΔ*/2), with

α* = α₀/(1 + 2α₀L).

This is the golden-rule form with both Δ and α₀ renormalised.

Tails. For max(|Δ*|, 2πkT) ≪ |ω| ≪ E_c,

A(ω) = α₀/{|ω|[1 + 2α₀ ln(E_c/|ω|)]²}.

For ω > 0 this is the derivative of ½/[1 + 2α₀ ln(E_c/ω)]. Write Z = 1/(1 + 2α₀L). Each of the two tails then holds weight ½(1 − Z), and the normalisation of A leaves Z for the peak. The boundary regions, each a finite factor wide in |ω|, add terms of order α₀ without a logarithm.

Occupation. In the tails f is 1 for ω < 0 and 0 for ω > 0, up to dropped terms. The peak contributes Zf(Δ*), so ⟨n⟩ = ½(1 − Z) + Zf(Δ*), or

⟨n⟩ = 1/2 − tanh(Δ*/2kT)/[2(1 + 2α₀L)].

Conductance. The factor (βω/2)/sinh(βω) decays exponentially for |ω| > kT, so the tails give no logarithm. At Δ = 0 the peak sits at ω = 0, where this factor is 1/2. Hence

G_peak = G_as/[2(1 + 2α₀L)],  L = ln[E_c/(2πkT)].

6. YOUR TRANSISTOR

Take R = 15000 Ω and T = 0.025 K, with an assumed cutoff E_c = 0.2 meV and, for the occupation, an assumed gate setting Δ = 0.01 meV.

α₀ = h/(2π²e²R) = 0.0872
2πkT = 0.0135 meV
L = ln[E_c/(2πkT)] = 2.69
1 + 2α₀L = 1.47
α* = 0.0593
Δ* = 0.00680 meV

This Δ* lies below 2πkT, so the thermal cutoff in L was the right choice. The occupation is ⟨n⟩ = 0.187.

At Δ = 0, with G_as = 33.3 µS,

G_peak = 0.340 G_as = 11.3 µS.

Integrating the full A(ω) of section 2 for the same parameters gives ⟨n⟩ = 0.182 and G_peak = 0.284 G_as. The differences from the closed formulas are the non-logarithmic terms dropped in section 5.